**Osmotic climb stress of an edge dislocation in copper**

The program tests $\sigma=(kT/\Omega)\ln S$, where $\sigma$ is the tension along the Burgers vector that stops vacancy absorption, $\Omega$ is the volume per atom and $S$ is the vacancy fraction divided by its stress-free equilibrium value. For $S=2$ at 600 K the output gives 0.486 GPa. The main test sums the statistical weights of the vacancy numbers in a grain of 1000 nm edge and solves for the tension that doubles their mean; it asserts agreement with the formula, also at other temperatures and supersaturations. Further assertions cover the number of lattice sites removed by climb, the binomial free energy of the vacancies, the climb force under a general stress and the greatest back stress of a bowed segment. With rough material inputs, vacancy relaxation raises the stress by 9.1 %, while the greatest back stress on a 100 nm segment is 22 % of the uncorrected value if the line energy per length is taken as constant at $\mu b^2/2$, where $\mu$ is the shear modulus. The elastic self-interaction of the bowed edge line, which the program leaves out, would raise this share to roughly 24 to 32 %. The output also shows about 7.5 excess vacancies in the grain, against some 4500 needed to move a line of 1000 nm by one atomic layer.

## Numerical check

```python
# Result under test: the tension along the Burgers vector that stops an edge
# dislocation from absorbing vacancies is sigma = (k T / Omega) ln S.
# S = c/c0: vacancy fraction over its stress-free equilibrium value;
# Omega = a^3/4: volume per atom in fcc copper; b = a/sqrt(2): Burgers length.
# Internal units: eV, nm, K; stresses in eV/nm^3 are converted to GPa.
# Material inputs are rough typical values for copper.
import itertools
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.optimize import brentq

k_ev = constants.k / constants.e
to_gpa = constants.e * 1e27 / 1e9

temperature = 600.0
supersaturation = 2.0
lattice = 0.3615             # nm
formation_energy = 1.3       # eV
formation_entropy = 2.0      # in units of k
relaxation_fraction = -0.25  # vacancy relaxation volume / Omega
expansion = 17e-6            # linear, 1/K
heating = 300.0              # K above room temperature
shear_modulus = 42.0         # GPa, near 600 K
flow_shear = 0.10            # GPa, resolved flow stress
segment = 100.0              # nm, pinned segment
grain_edge = 1000.0          # nm

omega = lattice**3 / 4
burgers = lattice / np.sqrt(2)
layer = lattice / np.sqrt(3)
kt = k_ev * temperature
grain_sites = grain_edge**3 / omega


def climb_stress(temp, ratio, volume):
    """Derived formula, in GPa."""
    return k_ev * temp / volume * np.log(ratio) * to_gpa


def formation_free_energy(temp):
    return formation_energy - formation_entropy * k_ev * temp


# Count fcc sites in the sheet removed by climb.
# Integer coordinates are in units of a/2; fcc sites have an even sum.
def count_sheet_sites(layers, line_periods):
    i, j, k = np.meshgrid(*[np.arange(-30, 31)] * 3, indexing="ij")
    along_b, along_normal, along_line = i + j, i - j + k, i - j - 2 * k
    inside = ((i + j + k) % 2 == 0) & (along_b >= 0) & (along_b < 2)
    inside &= (along_normal >= 0) & (along_normal < 2 * layers)
    inside &= (along_line >= 0) & (along_line < 6 * line_periods)
    return int(inside.sum())


for layers, periods in [(1, 5), (3, 4), (7, 6)]:
    area = layers * layer * periods * lattice * np.sqrt(6) / 2
    assert abs(count_sheet_sites(layers, periods) - burgers * area / omega) < 1e-8


# Vacancy chemical potential from the binomial free energy of a large crystal.
mp.mp.dps = 50
big_sites = 10**18


def vacancy_cost(n, temp):
    """Free energy difference G(n) - G(n-1), in eV."""
    def log_ways(m):
        return (mp.loggamma(big_sites + 1) - mp.loggamma(m + 1)
                - mp.loggamma(big_sites - m + 1))
    return (mp.mpf(formation_free_energy(temp))
            - mp.mpf(k_ev * temp) * (log_ways(n) - log_ways(n - 1)))


low, high = 1, 10**14
while high - low > 1:
    middle = (low + high) // 2
    if vacancy_cost(middle, temperature) < 0:
        low = middle
    else:
        high = middle
equilibrium_number = high
for ratio in (2, 5):
    cost = float(vacancy_cost(ratio * equilibrium_number, temperature))
    assert abs(cost / (kt * np.log(ratio)) - 1) < 1e-6


# Mean vacancy number in a grain whose sink works against a tension.
def mean_vacancies(stress, temp, volume, cutoff):
    """stress in eV/nm^3; volume is the work volume per emitted vacancy."""
    n = np.arange(1, cutoff + 1)
    cost = formation_free_energy(temp) - stress * volume
    steps = np.log((grain_sites - n + 1) / n) - cost / (k_ev * temp)
    log_weight = np.concatenate(([0.0], np.cumsum(steps)))
    weight = np.exp(log_weight - log_weight.max())
    return float(np.dot(np.arange(cutoff + 1), weight) / weight.sum())


def stress_from_sum(temp, ratio, volume, cutoff):
    """Tension in GPa that multiplies the stress-free mean by ratio."""
    target = ratio * mean_vacancies(0.0, temp, volume, cutoff)
    root = brentq(lambda s: mean_vacancies(s, temp, volume, cutoff) - target,
                  0.0, 20.0, xtol=1e-13)
    return root * to_gpa


stress = climb_stress(temperature, supersaturation, omega)
summed = stress_from_sum(temperature, supersaturation, omega, 400)
summed_double = stress_from_sum(temperature, supersaturation, omega, 800)
assert abs(summed / stress - 1) < 1e-7
assert abs(summed_double - summed) < 1e-8
for temp, ratio in [(600.0, 8.0), (650.0, 3.0), (700.0, 5.0)]:
    numeric = stress_from_sum(temp, ratio, omega, 6000)
    assert abs(numeric / climb_stress(temp, ratio, omega) - 1) < 1e-7

# Climb force: Peach-Koehler vector against the work of opening the crystal.
b_hat = np.array([1, 1, 0]) / np.sqrt(2)
line_hat = np.array([1, -1, -2]) / np.sqrt(6)
extension_hat = np.cross(b_hat, line_hat)  # the half-plane grows this way
random = np.random.default_rng(4)
for _ in range(5):
    tensor = random.normal(size=(3, 3))
    tensor = tensor + tensor.T
    force = np.cross(tensor @ (burgers * b_hat), line_hat)
    traction_on_half_plane = tensor @ b_hat
    opening_work = traction_on_half_plane @ (burgers * b_hat)
    assert abs(force @ extension_hat - opening_work) < 1e-12

# Relaxation volume: contract the full formation-volume tensor with the stress.
volume_tensor = omega * (np.outer(b_hat, b_hat)
                         + relaxation_fraction / 3 * np.eye(3))
work_volume = float(np.sum(volume_tensor * np.outer(b_hat, b_hat)))
relaxed_stress = climb_stress(temperature, supersaturation,
                              omega * (1 + relaxation_fraction / 3))
relaxed_sum = stress_from_sum(temperature, supersaturation, work_volume, 400)
assert abs(relaxed_sum / relaxed_stress - 1) < 1e-7

hot_omega = omega * (1 + expansion * heating)**3
hot_stress = climb_stress(temperature, supersaturation, hot_omega)

# Bowing of a pinned segment: greatest added length per swept area is 2/L.
half_angle = np.linspace(0.05, 3.0, 20001)
radius = segment / (2 * np.sin(half_angle))
arc = 2 * radius * half_angle
swept = radius**2 * (half_angle - np.sin(half_angle) * np.cos(half_angle))
greatest = np.max(np.diff(arc) / np.diff(swept))
assert abs(greatest * segment / 2 - 1) < 1e-5
line_energy = shear_modulus * burgers**2 / 2  # GPa nm^2 = nN
bow_stress = 2 * line_energy / (burgers * segment)
free_length = 2 * line_energy / (burgers * stress)
assert abs(line_energy * greatest / burgers / bow_stress - 1) < 1e-5

# Resolved shear on all fcc slip systems for tension along b.
normals = [np.array(v) for v in [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]]
directions = [np.array(v) for v in itertools.product((-1, 0, 1), repeat=3)
              if np.count_nonzero(v) == 2]
factors = [abs((b_hat @ n) * (b_hat @ d)) / np.sqrt(6)
           for n in normals for d in directions if n @ d == 0]
largest_factor = max(factors)
own_normal = np.array([1, -1, 1]) / np.sqrt(3)
own_factor = abs((b_hat @ own_normal) * (b_hat @ b_hat))
assert len(factors) == 24 and own_factor < 1e-12
assert largest_factor * stress > flow_shear

# Vacancy supply in a closed grain.
fraction = np.exp(-formation_free_energy(temperature) / kt)
grain_number = mean_vacancies(0.0, temperature, omega, 400)
assert abs(grain_number / (grain_sites * fraction) - 1) < 1e-7
excess = (supersaturation - 1) * grain_number
needed = burgers * layer * grain_edge / omega
assert needed > 100 * excess
assert 0.48 < stress < 0.495

print("INPUTS (material values are rough)")
print(f"temperature: {temperature:.0f} K")
print(f"supersaturation S: {supersaturation:.1f}")
print(f"lattice parameter: {lattice:.4f} nm")
print(f"vacancy formation energy: {formation_energy:.2f} eV")
print(f"vacancy formation entropy: {formation_entropy:.1f} k")
print(f"relaxation volume / Omega: {relaxation_fraction:.2f}")
print(f"linear expansion coefficient: {expansion:.1e} 1/K")
print(f"heating above room temperature: {heating:.0f} K")
print(f"shear modulus: {shear_modulus:.0f} GPa")
print(f"resolved flow stress: {flow_shear:.2f} GPa")
print(f"pinned segment length: {segment:.0f} nm")
print(f"grain edge and line length: {grain_edge:.0f} nm")
print("CLIMB STRESS")
print(f"atomic volume Omega: {omega:.5f} nm^3")
print(f"Burgers length b: {burgers:.4f} nm")
print(f"kT: {kt:.5f} eV")
print(f"ln S: {np.log(supersaturation):.4f}")
print(f"kT ln S per vacancy: {kt * np.log(supersaturation):.5f} eV")
print(f"kT/Omega: {kt / omega * to_gpa:.4f} GPa")
print(f"climb stress, formula: {stress:.4f} GPa")
print(f"climb stress, formula: {stress * 1000:.0f} MPa")
print(f"climb stress, from explicit sum: {summed:.4f} GPa")
print(f"shift on doubling sum cutoff: {abs(summed_double - summed):.1e} GPa")
print(f"osmotic force per length: {stress * burgers:.4f} N/m")
print("NEGLECTED EFFECTS")
print(f"stress with relaxation volume: {relaxed_stress:.4f} GPa")
print(f"change from relaxation: {100 * (relaxed_stress / stress - 1):+.1f} %")
print(f"stress with expanded Omega: {hot_stress:.4f} GPa")
print(f"change from expansion: {100 * (hot_stress / stress - 1):+.1f} %")
print(f"rough line energy: {line_energy:.3f} nN")
print(f"greatest bowing back stress at constant line energy: {bow_stress:.3f} GPa")
print(f"back stress / climb stress: {100 * bow_stress / stress:.0f} %")
print(f"shortest segment that bows freely: {free_length:.1f} nm")
print(f"largest Schmid factor, tension along b: {largest_factor:.3f}")
print(f"Schmid factor of own slip system: {own_factor:.3f}")
print(f"largest resolved shear: {largest_factor * stress:.3f} GPa")
print(f"equilibrium vacancy fraction: {fraction:.1e}")
print(f"atomic sites in grain: {grain_sites:.2e}")
print(f"equilibrium vacancies in grain: {grain_number:.1f}")
print(f"excess vacancies in grain: {excess:.1f}")
print(f"climb step, one (111) layer: {layer:.4f} nm")
print(f"vacancies needed for one-layer climb: {needed:.0f}")
print("no test failed")
```

Output:

```
INPUTS (material values are rough)
temperature: 600 K
supersaturation S: 2.0
lattice parameter: 0.3615 nm
vacancy formation energy: 1.30 eV
vacancy formation entropy: 2.0 k
relaxation volume / Omega: -0.25
linear expansion coefficient: 1.7e-05 1/K
heating above room temperature: 300 K
shear modulus: 42 GPa
resolved flow stress: 0.10 GPa
pinned segment length: 100 nm
grain edge and line length: 1000 nm
CLIMB STRESS
atomic volume Omega: 0.01181 nm^3
Burgers length b: 0.2556 nm
kT: 0.05170 eV
ln S: 0.6931
kT ln S per vacancy: 0.03584 eV
kT/Omega: 0.7014 GPa
climb stress, formula: 0.4862 GPa
climb stress, formula: 486 MPa
climb stress, from explicit sum: 0.4862 GPa
shift on doubling sum cutoff: 1.2e-15 GPa
osmotic force per length: 0.1243 N/m
NEGLECTED EFFECTS
stress with relaxation volume: 0.5304 GPa
change from relaxation: +9.1 %
stress with expanded Omega: 0.4788 GPa
change from expansion: -1.5 %
rough line energy: 1.372 nN
greatest bowing back stress at constant line energy: 0.107 GPa
back stress / climb stress: 22 %
shortest segment that bows freely: 22.1 nm
largest Schmid factor, tension along b: 0.408
Schmid factor of own slip system: 0.000
largest resolved shear: 0.198 GPa
equilibrium vacancy fraction: 8.9e-11
atomic sites in grain: 8.47e+10
equilibrium vacancies in grain: 7.5
excess vacancies in grain: 7.5
climb step, one (111) layer: 0.2087 nm
vacancies needed for one-layer climb: 4517
no test failed
```
